# Which trap depths does a conductance peak between 1 kHz and 1 MHz probe?: verification in Python

```python
"""Energy window of the conductance method for interface traps.

Result under test: for a flat trap density the peak of Gp/omega occurs at
omega*tau = x_peak = 1.98, so the surface Fermi level then lies at
    depth = Ec - EF = kT ln(x_peak * nu / (2 pi f)).
nu    : attempt rate = cross-section * thermal velocity * Nc
tau   : electron capture time = exp(depth/kT) / nu
Gp    : parallel conductance of the traps, f : signal frequency
Energies are in eV, lengths in cm, capacitances in F/cm2 unless noted.
Example: Al2O3 on n-type GaAs with rough typical parameters.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq, minimize_scalar

q = const.e
eps0 = const.epsilon_0 / 100.0           # F/cm
T_room, T_hot = 300.0, 423.15            # K
nu_room = 1e10                           # 1/s
mass_e, mass_h = 0.067, 0.5              # in free electron masses
gap = 1.42                               # eV
doping = 1e17                            # 1/cm3
dit = 2e12                               # 1/(eV cm2)
t_ox_nm, k_ox, k_semi = 8.0, 9.0, 12.9
f_low, f_high = 1e3, 1e6                 # Hz


def thermal(T):
    return const.k * T / q


def band_density(mass, T):
    return 2e-6 * (2 * np.pi * mass * const.m_e * const.k * T
                   / const.h**2)**1.5


def velocity(mass, T):
    return 100 * np.sqrt(3 * const.k * T / (mass * const.m_e))


kT = thermal(T_room)
Nc = band_density(mass_e, T_room)
sigma = nu_room / (velocity(mass_e, T_room) * Nc)


def attempt_rate(T):
    return sigma * velocity(mass_e, T) * band_density(mass_e, T)


def maximum(function, low, high):
    found = minimize_scalar(lambda z: -function(z), bounds=(low, high),
                            method="bounded", options={"xatol": 1e-9})
    return found.x


def g_shape(x):
    """Gp/omega divided by q*Dit (Dit per eV)."""
    return np.log1p(x**2) / (2 * x)


x_peak = brentq(lambda x: 2*x**2/(1 + x**2) - np.log1p(x**2), 1, 4)


def depth_formula(f, T=T_room):
    return thermal(T) * np.log(x_peak * attempt_rate(T) / (2*np.pi*f))


# --- Test: nonlinear rate equation integrated in time ------------------
# eta = (trap energy - Fermi energy)/kT; time is measured as omega*t.
eta = np.linspace(-15, 10, 251)
x_values = np.geomspace(1.0, 4.0, 9)
inverse_x = 1 / x_values[:, None]
emission = np.exp(eta)[None, :] * inverse_x
filling = np.ones_like(inverse_x) / (1 + np.exp(eta))[None, :]
drive, steps, periods = 0.01, 600, 12
h = 2 * np.pi / steps
in_phase = np.zeros_like(filling)
quadrature = np.zeros_like(filling)
capture_old = inverse_x.copy()
for n in range(1, steps * periods + 1):
    capture_new = inverse_x * np.exp(drive * np.sin(n * h))
    filling = ((filling * (1 - h/2 * (capture_old + emission))
                + h/2 * (capture_old + capture_new))
               / (1 + h/2 * (capture_new + emission)))
    capture_old = capture_new
    if n > steps * (periods - 1):
        in_phase += filling * np.sin(n * h) * 2 / steps
        quadrature += filling * np.cos(n * h) * 2 / steps
g_time = -trapezoid(quadrature, eta, axis=1) / drive
c_time = trapezoid(in_phase, eta, axis=1) / drive
assert np.allclose(g_time, g_shape(x_values), rtol=2e-3)
assert np.allclose(c_time, np.arctan(x_values) / x_values, rtol=2e-3)
poly = np.polynomial.Polynomial.fit(np.log(x_values), g_time, 6)
x_time = np.exp(maximum(poly, np.log(1.2), np.log(3.5)))
assert abs(x_time - x_peak) < 0.01

# A single trap at the Fermi level: capture and emission rates are equal.
x_single = maximum(lambda x: (1j*x*0.5/(1j*x + 1 + 1)).real / x, 0.2, 8)
assert abs(x_single - 2) < 1e-4


# --- Test: sum over trap energies with physical rates ------------------
def trap_admittance(omega, depth, T=T_room, slowing=1.0):
    kt = thermal(T)
    trap_depth = np.linspace(0, depth + 20*kt, 1601)
    coefficient = sigma * velocity(mass_e, T) / slowing
    nc = band_density(mass_e, T)
    capture = coefficient * nc * np.exp(-depth / kt)
    emit = coefficient * nc * np.exp(-trap_depth / kt)
    f0 = capture / (capture + emit)
    response = capture * (1 - f0) / (1j*omega + capture + emit) / kt
    return 1j * omega * q * dit * trapezoid(response, trap_depth)


def bias_peak(f, T=T_room, slowing=1.0):
    w = 2 * np.pi * f
    return maximum(lambda d: 1e6 * trap_admittance(w, d, T, slowing).real
                   / w, 0.05, 0.8)


def frequency_peak(function, f_guess, span=1.5):
    centre = np.log(f_guess)
    return np.exp(maximum(lambda z: 1e6 * function(2*np.pi*np.exp(z)),
                          centre - span, centre + span))


d_low, d_high = depth_formula(f_low), depth_formula(f_high)
swept = {}
for f, d in ((f_low, d_low), (f_high, d_high)):
    swept[f] = bias_peak(f)
    assert abs(swept[f] - d) < 2e-4
    f_found = frequency_peak(lambda w: trap_admittance(w, d).real / w, f)
    assert abs(f_found / f - 1) < 5e-3
    conductance = [trap_admittance(2*np.pi*f*s, d).real
                   for s in np.geomspace(0.01, 100, 25)]
    assert np.all(np.diff(conductance) > 0)    # Gp itself has no peak
    assert abs(bias_peak(f, T_hot) - depth_formula(f, T_hot)) < 3e-4
assert abs(d_high - 0.21) < 0.005 and abs(d_low - 0.39) < 0.005

# --- Energy spread of the traps that make the peak ----------------------
occupied = 1 / (1 + np.exp(eta))
weight = (occupied**2 * (1 - occupied) * x_peak
          / (1 + (x_peak * occupied)**2))
assert abs(trapezoid(weight, eta) - g_shape(x_peak)) < 1e-4
mean_eta = trapezoid(weight*eta, eta) / trapezoid(weight, eta)
rms_eta = np.sqrt(trapezoid(weight*(eta - mean_eta)**2, eta)
                  / trapezoid(weight, eta))

# --- Measured circuit: oxide in series with depletion layer and traps ---
c_ox = k_ox * eps0 / (t_ox_nm * 1e-7)
bulk_depth = kT * np.log(Nc / doping)


def surface_charge(bending):
    """Charge per area from the first integral of the Poisson equation."""
    u = bending / kT
    return np.sqrt(2*q*k_semi*eps0*doping*kT*(u + np.exp(-u) - 1))


def depletion_capacitance(depth):
    bending = depth - bulk_depth
    return np.sqrt(q*k_semi*eps0*doping / (2*(bending - kT)))


for d in (d_low, d_high):
    b = d - bulk_depth
    slope = (surface_charge(b + 1e-4) - surface_charge(b - 1e-4)) / 2e-4
    assert abs(slope / depletion_capacitance(d) - 1) < 0.01


def measured(omega, depth, resistance=0.0):
    inner = (trap_admittance(omega, depth)
             + 1j*omega*depletion_capacitance(depth))
    return 1 / (resistance + 1/(1j*omega*c_ox) + 1/inner)


def extracted(omega, depth, resistance=0.0):
    y = measured(omega, depth, resistance)
    gm, cm = y.real, y.imag / omega
    return omega*gm*c_ox**2 / (gm**2 + omega**2*(c_ox - cm)**2)


for f, d in ((f_low, d_low), (f_high, d_high)):
    w = 2 * np.pi * f
    assert abs(extracted(w, d) / (trap_admittance(w, d).real/w) - 1) < 1e-8
f_raw = frequency_peak(lambda w: measured(w, d_low).real / w, f_low)
assert f_raw > f_low
raw_shift = kT * np.log(f_raw / f_low)
r_series = 2e-3                                  # ohm cm2
f_res = frequency_peak(lambda w: extracted(w, d_high, r_series), f_high)
res_shift = kT * np.log(f_res / f_high)
assert abs(res_shift) < kT

# --- Sizes of other neglected effects -----------------------------------
spread = 2.0                                     # rms potential in kT/q
u = np.linspace(-8*spread, 8*spread, 1601)
gauss = np.exp(-u**2/(2*spread**2)) / (spread*np.sqrt(2*np.pi))


def g_fluctuating(x):
    return trapezoid(gauss * g_shape(x*np.exp(u)), u)


x_fluct = np.exp(maximum(lambda z: g_fluctuating(np.exp(z)), -1, 3))
assert x_fluct > x_peak and g_fluctuating(x_fluct) < g_shape(x_peak)

decade_energy = 0.2                              # eV per decade of Dit
power = kT * np.log(10) / decade_energy


def g_sloping(x):
    return quad(lambda s: x*s/(1 + (x*s)**2) * ((1 - s)/s)**power, 0, 1)[0]


x_slope = np.exp(maximum(lambda z: g_sloping(np.exp(z)), -1, 3))
assert x_slope > x_peak

barrier, mass_tunnel, distance_nm = 3.0, 0.25, 0.2
kappa_nm = (np.sqrt(2*mass_tunnel*const.m_e*barrier*q)
            / const.hbar * 1e-9)
slowing = np.exp(2 * kappa_nm * distance_nm)
tunnel_shift = kT * np.log(slowing)
assert abs(d_low - bias_peak(f_low, slowing=slowing) - tunnel_shift) < 3e-4

rate_e = nu_room * np.exp(-d_low / kT)
rate_h = (sigma * velocity(mass_h, T_room) * band_density(mass_h, T_room)
          * np.exp(-(gap - d_low) / kT))
assert rate_h < 1e-3 * rate_e
boltzmann = mp.e**(-d_high / kT)
fermi = -mp.polylog(1.5, -boltzmann)
fermi_shift = kT * float(mp.log(mp.re(fermi) / boltzmann))
bending_low = d_low - bulk_depth
ox_field = ((surface_charge(bending_low) + q*dit*bending_low)
            / (k_ox*eps0) * 1e-6)


def midgap_frequency(T):
    return (x_peak*attempt_rate(T)/(2*np.pi)
            * np.exp(-gap/2/thermal(T)))


print(f"attempt rate at 300 K: {nu_room:.1e} 1/s")
print(f"kT at 300 K: {kT:.5f} eV")
print(f"Nc of GaAs: {Nc:.3e} 1/cm3")
print(f"thermal velocity: {velocity(mass_e, T_room):.3e} cm/s")
print(f"inferred cross-section: {sigma:.2e} cm2")
print(f"peak omega*tau, formula: {x_peak:.4f}")
print(f"peak omega*tau, time integration: {x_time:.4f}")
print(f"peak omega*tau, single trap at EF: {x_single:.4f}")
print(f"peak Gp/omega over q*Dit: {g_shape(x_peak):.4f}")
for f, d in ((f_low, d_low), (f_high, d_high)):
    print(f"-- f = {f:.0e} Hz")
    print(f"log argument x_peak*nu/(2 pi f): "
          f"{x_peak*nu_room/(2*np.pi*f):.4e}")
    print(f"capture time at peak: {x_peak/(2*np.pi*f):.3e} s")
    print(f"depth, formula: {d:.4f} eV")
    print(f"depth, bias sweep: {swept[f]:.4f} eV")
    print(f"depth if omega*tau = 1: {d - kT*np.log(x_peak):.4f} eV")
    print(f"surface electron density: {Nc*np.exp(-d/kT):.3e} 1/cm3")
    print(f"depletion capacitance: "
          f"{1e6*depletion_capacitance(d):.3f} uF/cm2")
print(f"window width: {d_low - d_high:.4f} eV")
print(f"mean trap energy minus EF: {1e3*kT*mean_eta:.1f} meV")
print(f"rms spread of trap energy: {1e3*kT*rms_eta:.1f} meV")
print(f"oxide capacitance: {1e6*c_ox:.3f} uF/cm2")
print(f"q*Dit: {1e6*q*dit:.3f} uF/cm2")
print(f"peak Gp/omega: {1e6*q*dit*g_shape(x_peak):.4f} uF/cm2")
print(f"raw Gm/omega peak at 1 kHz bias: {f_raw:.0f} Hz")
print(f"energy equivalent of raw shift: {1e3*raw_shift:.2f} meV")
print(f"series resistance {r_series:.0e} ohm cm2: {1e3*res_shift:.3f} meV")
print(f"tenfold change of nu: {1e3*kT*np.log(10):.1f} meV")
print(f"potential fluctuation rms: {1e3*spread*kT:.1f} mV")
print(f"fluctuating peak omega*tau: {x_fluct:.3f}")
print(f"fluctuation shift: {1e3*kT*np.log(x_fluct/x_peak):.1f} meV")
print(f"fluctuating peak over q*Dit: {g_fluctuating(x_fluct):.4f}")
print(f"Dit decade per {decade_energy} eV, omega*tau: {x_slope:.3f}")
print(f"Dit slope shift: {1e3*kT*np.log(x_slope/x_peak):.1f} meV")
print(f"tunnel decay constant: {kappa_nm:.3f} 1/nm")
print(f"trap {distance_nm} nm in oxide, shift: {1e3*tunnel_shift:.1f} meV")
print(f"electron, hole capture: {rate_e:.2e}, {rate_h:.2e} 1/s")
print(f"Fermi-Dirac shift at 1 MHz: {1e3*fermi_shift:.4f} meV")
print(f"oxide field estimate: {ox_field:.3f} MV/cm")
print(f"midgap peak frequency at 300 K: {midgap_frequency(T_room):.2e} Hz")
print(f"midgap peak frequency at {T_hot} K: {midgap_frequency(T_hot):.1f} Hz")
print(f"attempt rate at {T_hot} K: {attempt_rate(T_hot):.3e} 1/s")
print(f"window at {T_hot} K: {depth_formula(f_high, T_hot):.3f} to "
      f"{depth_formula(f_low, T_hot):.3f} eV")
print("tests ok")
```

Printed output:

```
attempt rate at 300 K: 1.0e+10 1/s
kT at 300 K: 0.02585 eV
Nc of GaAs: 4.352e+17 1/cm3
thermal velocity: 4.512e+07 cm/s
inferred cross-section: 5.09e-16 cm2
peak omega*tau, formula: 1.9803
peak omega*tau, time integration: 1.9805
peak omega*tau, single trap at EF: 2.0000
peak Gp/omega over q*Dit: 0.4024
-- f = 1e+03 Hz
log argument x_peak*nu/(2 pi f): 3.1517e+06
capture time at peak: 3.152e-04 s
depth, formula: 0.3868 eV
depth, bias sweep: 0.3868 eV
depth if omega*tau = 1: 0.3692 eV
surface electron density: 1.381e+11 1/cm3
depletion capacitance: 0.168 uF/cm2
-- f = 1e+06 Hz
log argument x_peak*nu/(2 pi f): 3.1517e+03
capture time at peak: 3.152e-07 s
depth, formula: 0.2083 eV
depth, bias sweep: 0.2083 eV
depth if omega*tau = 1: 0.1906 eV
surface electron density: 1.381e+14 1/cm3
depletion capacitance: 0.252 uF/cm2
window width: 0.1786 eV
mean trap energy minus EF: -9.4 meV
rms spread of trap energy: 37.9 meV
oxide capacitance: 0.996 uF/cm2
q*Dit: 0.320 uF/cm2
peak Gp/omega: 0.1289 uF/cm2
raw Gm/omega peak at 1 kHz bias: 1350 Hz
energy equivalent of raw shift: 7.75 meV
series resistance 2e-03 ohm cm2: 0.297 meV
tenfold change of nu: 59.5 meV
potential fluctuation rms: 51.7 mV
fluctuating peak omega*tau: 2.426
fluctuation shift: 5.2 meV
fluctuating peak over q*Dit: 0.2370
Dit decade per 0.2 eV, omega*tau: 2.858
Dit slope shift: 9.5 meV
tunnel decay constant: 4.437 1/nm
trap 0.2 nm in oxide, shift: 45.9 meV
electron, hole capture: 3.17e+03, 3.28e-07 1/s
Fermi-Dirac shift at 1 MHz: -0.0029 meV
oxide field estimate: 0.277 MV/cm
midgap peak frequency at 300 K: 3.72e-03 Hz
midgap peak frequency at 423.15 K: 21.9 Hz
attempt rate at 423.15 K: 1.990e+10 1/s
window at 423.15 K: 0.319 to 0.571 eV
tests ok
```
